# Why unguided stripe patterns lack long-range positional order at finite temperature: test program

```python
"""Result under test: in a two-dimensional harmonic stripe pattern, unbounded across
the stripes, the mean square displacement difference along a stripe is D*|x|, with
D = kB*T/(2*sqrt(B*K)); a stripe held at both ends has mid-point variance D*L/4.
x: along stripes, z: across stripes, u: displacement along z.
B: compression modulus (N/m), K: bending modulus (J), lam = sqrt(K/B) (m).
Energy: F = 1/2 * integral of B*(du/dz)^2 + K*(d2u/dx2)^2.
Lattice tests use kB*T = 1 and unit spacing in x and z."""
import numpy as np
import sympy as sp
from scipy.constants import k as kB
from scipy.integrate import quad
from scipy.sparse import diags, eye, kron
from scipy.sparse.linalg import spsolve


def close(a, b, tolerance):
    assert abs(a - b) <= tolerance * abs(b), (a, b)


def middle_variance(L, M, B, K, tension=0.0, walls=False):
    """Variance at the centre of M stripes of length L, by inverting the Hessian."""
    T = diags([-1.0, 2.0, -1.0], [-1, 0, 1], shape=(L - 1, L - 1))
    S = diags([-1.0, 2.0, -1.0], [-1, 0, 1], shape=(M, M)).tolil()
    if not walls:
        S[0, 0] = 1.0
        S[M - 1, M - 1] = 1.0
    H = kron(eye(M), K * (T @ T) + tension * T) + B * kron(S, eye(L - 1))
    centre = (M // 2) * (L - 1) + L // 2 - 1
    force = np.zeros(M * (L - 1))
    force[centre] = 1.0
    return spsolve(H.tocsc(), force)[centre]


def free_strip_variance(L, W, D, lam):
    """Mid-point variance of the central stripe: held ends, free edges, pattern width W."""
    q = np.arange(1, 200001, 2) * np.pi / L
    return 2 / L * np.sum(D / q**2 / np.tanh(lam * q**2 * W / 2))


# Rigid rotation has zero full strain, but a non-zero slope du/dx
x, z, angle, lam_s = sp.symbols("x z angle lam", real=True)
u_rot = z * (1 - sp.cos(angle)) - x * sp.sin(angle)
strain = sp.diff(u_rot, z) - (sp.diff(u_rot, x)**2 + sp.diff(u_rot, z)**2) / 2
assert sp.simplify(strain) == 0 and sp.diff(u_rot, x) != 0

# Integral over q_z of the equipartition spectrum
Bt, Kt = 2.0, 3.0
for q in (0.4, 1.1):
    val = quad(lambda p: 1 / (Bt * p**2 + Kt * q**4), 0, np.inf)[0] / np.pi
    close(val, 1 / (2 * np.sqrt(Bt * Kt) * q**2), 1e-6)

# Linear growth with stripe length in a wide stack (lam = 4)
v16 = middle_variance(16, 201, 1.0, 16.0)
v32 = middle_variance(32, 201, 1.0, 16.0)
D_lat = 1 / (2 * np.sqrt(16.0))
close(v32 - v16, D_lat * (32 - 16) / 4, 0.01)
# Effect of discrete stripes on the mode variance
qh2 = 2 - 2 * np.cos(np.arange(1, 32, 2) * np.pi / 32)
close(v32, 2 / 32 * np.sum(D_lat / qh2 / np.sqrt(1 + 16 * qh2**2 / 4)), 0.003)
# Narrow free stack: coth law, then cubic growth
v_narrow = middle_variance(32, 41, 1.0, 16.0)
close(v_narrow - v32, free_strip_variance(32, 41, D_lat, 4.0)
      - free_strip_variance(32, 201, D_lat, 4.0), 0.02)
v_beam = middle_variance(40, 3, 1.0, 1.0)
close(v_beam, 40**3 / (48 * 3), 0.01)
# An orienting field (tension) turns linear growth into logarithmic growth
log_step = (middle_variance(40, 101, 1.0, 1.0, tension=1.0)
            - middle_variance(20, 101, 1.0, 1.0, tension=1.0))
close(log_step, np.log(2) / (2 * np.pi), 0.02)
# Rigid side walls: variance at mid-trench independent of stripe length
C_wall = (quad(lambda s: np.tanh(s * s) / s**2, 0, 1)[0]
          + quad(lambda s: np.tanh(s * s) / s**2, 1, np.inf)[0])
w40 = middle_variance(100, 39, 1.0, 1.0, walls=True)
w160 = middle_variance(100, 159, 1.0, 1.0, walls=True)
close(w160 - w40, 0.5 * C_wall / np.pi * (np.sqrt(80) - np.sqrt(20)), 0.01)
close(middle_variance(200, 39, 1.0, 1.0, walls=True), w40, 0.001)

# Correlation across stripes, integrating over q_x first
P = 2 * quad(lambda p: 1 / (1 + p**4), 0, np.inf)[0]
osc = (quad(lambda t: (1 - np.cos(t)) * t**-1.5, 0, 1)[0] + 2
       - quad(lambda t: t**-1.5, 1, np.inf, weight="cos", wvar=1)[0])
zt = 5.0
across = 2 / (4 * np.pi**2) * P * Bt**-0.75 * Kt**-0.25 * np.sqrt(zt) * 2 * osc
close(across, np.sqrt(np.sqrt(Kt / Bt) * zt / np.pi) / np.sqrt(Bt * Kt), 1e-5)

# Rotation-invariant energy equals a growth-equation weight up to boundary terms
u = sp.Function("u")(x, z)
ux, uz, uxx = sp.diff(u, x), sp.diff(u, z), sp.diff(u, x, 2)
cross = ((uz - ux**2 / 2 - lam_s * uxx)**2
         - (uz - ux**2 / 2)**2 - lam_s**2 * uxx**2)
total = -2 * lam_s * (sp.diff(ux * uz - ux**3 / 6, x) - sp.diff(ux**2, z) / 2)
assert sp.expand((cross - total).doit()) == 0
# Simulation of that equation on a ring of 16 sites with D = lam = 1
rng = np.random.default_rng(7)
h, dt, steps, record = np.zeros((2000, 16)), 0.01, 4000, []
for step in range(steps):
    right = np.roll(h, -1, 1) - h
    left = np.roll(right, 1, 1)
    growth = (left * left + left * right + right * right) / 6
    h += dt * (right - left + growth) + np.sqrt(2 * dt) * rng.standard_normal(h.shape)
    if step >= steps // 2 and step % 100 == 0:
        record.append(np.mean((h - np.roll(h, 8, 1))**2))
ring_G = np.mean(record)
drift = h.mean() / (steps * dt)
close(ring_G, 8 * 8 / 16, 0.04)
assert drift > 0.25  # the nonlinearity is active; it would be zero without it

# Dislocation: constrained minimum of the energy for each wave vector
for qx in (0.3, 0.9):
    def minimum(qz):
        A = np.array([[Bt, 0, -qx], [0, Kt * qx**2, qz], [-qx, qz, 0]])
        wz, wx, _ = np.linalg.solve(A, [0, 0, 1])
        return (Bt * wz**2 + Kt * qx**2 * wx**2) / 2
    close(quad(minimum, 0, np.inf)[0] / np.pi, np.sqrt(Bt * Kt) / 4, 1e-5)

# Drag of a film with a fixed bottom and a free top, assumed to act on whole stripes;
# a stripe's foot can shift only by chain diffusion, which is left out
y, f, eta_s, h_s = sp.symbols("y f eta h", positive=True)
flow = f * (h_s * y - y**2 / 2) / eta_s
assert sp.simplify(eta_s * sp.diff(flow, y, 2) + f) == 0
assert flow.subs(y, 0) == 0 and sp.diff(flow, y).subs(y, h_s) == 0
mean_flow = sp.integrate(flow, (y, 0, h_s)) / h_s
assert sp.simplify(f * h_s / mean_flow - 3 * eta_s / h_s) == 0

# Worked example: illustrative values for a standing lamellar copolymer film
d, film, B3, K3, T = 28e-9, 30e-9, 5e5, 5e-12, 500.0
viscosity, anneal, T_freeze = 1e3, 600.0, 373.0
B, K = B3 * film, K3 * film
lam, root, q0 = np.sqrt(K / B), np.sqrt(B * K), 2 * np.pi / d
D = kB * T / (2 * root)
xi = 2 / (q0**2 * D)
sd = np.sqrt(D * xi)
average = quad(lambda s: np.cos(q0 * sd * s) * np.exp(-s * s / 2), -12, 12)[0]
close(average / np.sqrt(2 * np.pi), np.exp(-1), 1e-7)
um, nm = 1e-6, 1e-9
trench = 1 * um
wall_var = D * np.sqrt(lam * trench / 2) * C_wall / np.pi
offset = 2 * D / np.pi * np.sqrt(lam * d / 2) * quad(
    lambda s: (1 - 1 / np.sqrt(1 + s**4)) / s**2, 1e-4, np.inf)[0]
x_cross = lam**2 / D
drag = 3 * viscosity / film
E_dis = d**2 * root * (2 * np.pi / d) / (4 * np.pi)

print(f"Lattice, L 16 and 32: variances {v16:.4f}, {v32:.4f} (unit kBT/B)")
print(f"Lattice growth {v32-v16:.4f}, formula {D_lat*4:.4f} (unit kBT/B)")
print(f"Narrow lattice, 3 stripes, L 40: {v_beam:.1f}, cubic law {40**3/144:.1f}")
print(f"Orienting field, L 20 to 40: {log_step:.4f}, log law {np.log(2)/2/np.pi:.4f}")
print(f"Walls 40 and 160 apart: variances {w40:.4f}, {w160:.4f} (unit kBT/B)")
print(f"Nonlinear ring: difference variance {ring_G:.3f}, linear law {64/16:.3f}")
print(f"Nonlinear ring: mean drift {drift:.3f} (zero if harmonic)")
print(f"Stripe period {d/nm:.0f} nm, film thickness {film/nm:.0f} nm, T {T:.0f} K")
print(f"Bulk moduli: {B3/1e6:.2f} MPa and {K3*1e12:.1f} pN")
print(f"Film moduli: B = {B:.4f} N/m, K = {K:.3e} J")
print(f"lam = {lam/nm:.3f} nm, sqrt(BK) = {root:.3e} N")
print(f"Thermal energy kBT = {kB*T:.3e} J")
print(f"Effective tension 2*sqrt(BK) = {2*root:.3e} N")
print(f"q0 = {q0*nm:.4f} 1/nm, D = {D/nm:.5f} nm")
for length in (1 * um, 10 * um):
    G = D * length
    print(f"Over {length/um:.0f} um: variance {G/nm**2:.1f} nm2, rms {np.sqrt(G)/nm:.2f} nm")
    print(f"  positional correlation {np.exp(-q0**2*G/2):.3e}")
    print(f"  held ends: middle rms {np.sqrt(G/4)/nm:.2f} nm")
    print(f"  width needed for the central stripe: well above {length**2/(np.pi**2*lam)/um:.1f} um")
    print(f"  slowest relaxation time for the assumed drag {drag*length**4/(K*np.pi**4)/3600:.3g} h")
print(f"Order length along stripes xi = {xi/nm:.0f} nm = {xi/d:.1f} periods")
print(f"Trench {trench/um:.0f} um wide: wall integral {C_wall:.4f}")
print(f"Trench, no misfit strain: middle variance {wall_var/nm**2:.3f} nm2, rms {np.sqrt(wall_var)/nm:.2f} nm")
for width in (10 * um, 100 * um):
    ratio = free_strip_variance(um, width, D, lam) / (D * um / 4)
    print(f"Free pattern {width/um:.0f} um wide, L 1 um: central stripe variance / linear law {ratio:.3f}")
print(f"Discrete stripes lower the variance between distant points by {offset/nm**2:.3f} nm2")
print(f"Nonlinear crossover, rough: x {x_cross/nm:.0f} nm, z {x_cross**2/lam/um:.1f} um")
print(f"Harmonic order length across stripes {np.pi*xi**2/(4*lam)/um:.1f} um")
print(f"Rms slope with cutoff pi/d: {np.sqrt(D/d):.4f}")
print(f"Dislocation elastic energy: cutoff 2pi/d {E_dis/(kB*T):.1f} kBT")
print(f"Dislocation elastic energy: cutoff pi/d {E_dis/2/(kB*T):.1f} kBT")
print(f"D at {T_freeze:.0f} K with the same moduli: {D*T_freeze/T/nm:.5f} nm")
print(f"Viscosity {viscosity:.0f} Pa s, film drag {drag:.2e} Pa s/m")
print(f"Length whose slowest mode has relaxation time {anneal:.0f} s: {np.pi*(K*anneal/drag)**0.25/um:.2f} um")
print("OK")
```

Printed output:

```
Lattice, L 16 and 32: variances 0.4585, 0.9593 (unit kBT/B)
Lattice growth 0.5007, formula 0.5000 (unit kBT/B)
Narrow lattice, 3 stripes, L 40: 445.1, cubic law 444.4
Orienting field, L 20 to 40: 0.1108, log law 0.1103
Walls 40 and 160 apart: variances 1.2993, 2.6575 (unit kBT/B)
Nonlinear ring: difference variance 3.987, linear law 4.000
Nonlinear ring: mean drift 0.296 (zero if harmonic)
Stripe period 28 nm, film thickness 30 nm, T 500 K
Bulk moduli: 0.50 MPa and 5.0 pN
Film moduli: B = 0.0150 N/m, K = 1.500e-19 J
lam = 3.162 nm, sqrt(BK) = 4.743e-11 N
Thermal energy kBT = 6.903e-21 J
Effective tension 2*sqrt(BK) = 9.487e-11 N
q0 = 0.2244 1/nm, D = 0.07277 nm
Over 1 um: variance 72.8 nm2, rms 8.53 nm
  positional correlation 1.601e-01
  held ends: middle rms 4.27 nm
  width needed for the central stripe: well above 32.0 um
  slowest relaxation time for the assumed drag 1.9 h
Over 10 um: variance 727.7 nm2, rms 26.98 nm
  positional correlation 1.105e-08
  held ends: middle rms 13.49 nm
  width needed for the central stripe: well above 3204.1 um
  slowest relaxation time for the assumed drag 1.9e+04 h
Order length along stripes xi = 546 nm = 19.5 periods
Trench 1 um wide: wall integral 1.9056
Trench, no misfit strain: middle variance 1.755 nm2, rms 1.32 nm
Free pattern 10 um wide, L 1 um: central stripe variance / linear law 5.437
Free pattern 100 um wide, L 1 um: central stripe variance / linear law 1.075
Discrete stripes lower the variance between distant points by 0.261 nm2
Nonlinear crossover, rough: x 137 nm, z 6.0 um
Harmonic order length across stripes 74.0 um
Rms slope with cutoff pi/d: 0.0510
Dislocation elastic energy: cutoff 2pi/d 96.2 kBT
Dislocation elastic energy: cutoff pi/d 48.1 kBT
D at 373 K with the same moduli: 0.05428 nm
Viscosity 1000 Pa s, film drag 1.00e+11 Pa s/m
Length whose slowest mode has relaxation time 600 s: 0.54 um
OK
```
